# Bistability of a wide plate with crossed uniaxial misfits: test program

```python
"""
Result under test: a wide two-layer plate with perpendicular uniaxial misfits
has two stable, nearly cylindrical states, curvature (q, 0) and (0, -q).

h thickness, W side, E Young modulus, nu Poisson ratio, e misfit strain
k0 = 3 e / (2 h) natural saddle curvature, q = (1 - nu) k0
D bending stiffness; curvature is minus the second derivative of height w.
The plate solver uses half the side as length unit and h as height unit.
It integrates over one quarter of the square; the states have both mirror
symmetries, and stability is checked for all four classes of disturbance.
"""
import numpy as np
import sympy as sp
from numpy.polynomial import legendre as leg
from scipy.optimize import minimize
from scipy.constants import g as gravity

# Example: crosswise welded drawn polyester films, rough values, SI units
h, W, E, nu, e = 1.0e-4, 0.030, 4.0e9, 0.38, 2.0e-3
density = 1400.0
D = E * h**3 / (12 * (1 - nu**2))
k0 = 3 * e / (2 * h)
q = (1 - nu) * k0

# ---- Rearrangement of the bending energy, symbolic ----
a, b, t, k, n = sp.symbols("a b t k n", real=True)
definition = ((a - k)**2 + (b + k)**2 + 2*n*(a - k)*(b + k)
              + 2*(1 - n)*t**2) / 2
rearranged = ((1 - n**2)*k**2 + (a - b - (1 - n)*k)**2 + 4*t**2) / 2 \
    + (1 + n)*(a*b - t**2)
assert sp.expand(definition - rearranged) == 0


# ---- Layer-by-layer energy, minimised over all cylinders ----
def ply(E_x, E_y):
    """Plane-stress stiffness; nu is the ratio for pull along the stiff axis."""
    c12 = nu * min(E_x, E_y)
    det = 1 - nu**2 * min(E_x, E_y) / max(E_x, E_y)
    shear = E / (2 * (1 + nu))
    return np.array([[E_x/det, c12/det, 0], [c12/det, E_y/det, 0],
                     [0, 0, shear]])


def laminate(C_up, C_low, misfit_up, misfit_low):
    """Bending stiffness and moment after free uniform stretching."""
    A, B, F = (np.zeros((3, 3)) for _ in range(3))
    N, M = np.zeros(3), np.zeros(3)
    s, ws = leg.leggauss(4)
    for side, C, mis in ((1, C_up, misfit_up), (-1, C_low, misfit_low)):
        for z, wz in zip(side*h/4 + s*h/4, ws*h/4):
            A += wz*C
            B += wz*z*C
            F += wz*z*z*C
            N += wz*C @ np.array(mis)
            M += wz*z*C @ np.array(mis)
    return F - B @ np.linalg.solve(A, B), M - B @ np.linalg.solve(A, N)


def cylinders(stiffness, moment):
    """Local energy minima over bending direction and curvature."""
    th = np.linspace(0, np.pi, 1801)[:-1]
    d = np.array([np.cos(th)**2, np.sin(th)**2, np.sin(2*th)])
    dm = moment @ d
    dd = np.einsum("it,ij,jt->t", d, stiffness, d)
    en = -dm**2 / (2*dd)
    low = (en < np.roll(en, 1)) & (en < np.roll(en, -1))
    return [(np.degrees(x), y) for x, y in zip(th[low], (dm/dd)[low])]


iso = ply(E, E)
F, M = laminate(iso, iso, (e, 0, 0), (0, e, 0))
natural = np.linalg.solve(F, M)
assert np.allclose(natural, [k0, -k0, 0], atol=1e-9*k0)
F2, M2 = laminate(iso, iso, (0, -e, 0), (-e, 0, 0))
assert np.allclose(np.linalg.solve(F2, M2), natural, atol=1e-9*k0)
pair = cylinders(F, M)
assert len(pair) == 2
assert np.allclose(pair, [(0, q), (90, -q)], atol=1e-6)

# Unequal shrinkage: upper layer shrinks 10 % less than the lower
F, M = laminate(iso, iso, (0, -0.9*e, 0), (-e, 0, 0))
unequal = cylinders(F, M)
k1, k2 = k0, 0.9*k0
assert np.allclose(unequal, [(0, k1 - nu*k2), (90, -(k2 - nu*k1))], atol=1e-6)
for ratio, count in ((0.9*nu, 1), (1.1*nu, 2), (0.9/nu, 2), (1.1/nu, 1)):
    F, M = laminate(iso, iso, (0, -e, 0), (-ratio*e, 0, 0))
    assert len(cylinders(F, M)) == count

# Drawn film 1.5 times stiffer along its shrinking direction
stiff_ratio = 1.5
F, M = laminate(ply(E, stiff_ratio*E), ply(stiff_ratio*E, E),
                (0, -e, 0), (-e, 0, 0))
drawn = cylinders(F, M)
assert len(drawn) == 2 and drawn[0][1] > 0 > drawn[1][1]

# ---- Disk with uniform curvature: stretching energy and threshold ----
s, ws = leg.leggauss(12)
r, wr = (s + 1)/2, ws/2
powers = np.array([1, 3, 5, 7])
hoop = r[:, None]**(powers - 1)
radial = powers*hoop
root = np.sqrt(2*r*wr/(1 - nu**2))


def disk_rows(er, et):
    return np.concatenate([(root*(er + nu*et).T).T,
                           (root*np.sqrt(1 - nu**2)*et.T).T])


G = disk_rows(radial, hoop)
load = disk_rows(r**2/2, 0*r)
rest = load - G @ np.linalg.lstsq(G, load, rcond=None)[0]
disk_coefficient = rest @ rest / 2
assert abs(disk_coefficient*384 - 1) < 1e-8

R = W/2
k_threshold = 8*h/(R**2*(1 - nu)**1.5)
rng = np.random.default_rng(4)


def uniform_minima(natural_curv):
    """Distinct minima (in units of natural_curv) from random starts."""
    alpha = 2*disk_coefficient*E*h*R**4/D * natural_curv**2

    def energy(v):
        x, y, tw = v
        return ((x - 1)**2 + (y + 1)**2 + 2*nu*(x - 1)*(y + 1)
                + 2*(1 - nu)*tw**2)/2 + alpha/2*(x*y - tw**2)**2
    found = []
    for _ in range(12):
        v = minimize(energy, rng.normal(size=3), method="BFGS").x
        if all(np.linalg.norm(v - f) > 0.02 for f in found):
            found.append(v)
    return sorted(found, key=lambda v: -v[0] - v[1]), alpha


below, _ = uniform_minima(0.8*k_threshold)
assert len(below) == 1 and abs(below[0][0] + below[0][1]) < 1e-3
for factor in (1.2, k0/k_threshold):
    twins, alpha = uniform_minima(factor*k_threshold)
    assert len(twins) == 2
    total = np.sqrt((1 - nu)**2 - 4*(1 + nu)/alpha)
    for v, sign in zip(twins, (1, -1)):
        expected = [(sign*total + 1 - nu)/2, (sign*total - 1 + nu)/2, 0]
        assert np.allclose(v, expected, atol=1e-3)
disk_state = twins[0]*k0


# ---- Edge layer of a long strip, one-dimensional check ----
def tab(x, degree, deriv):
    """Legendre polynomials or derivatives at points x, one per column."""
    c = np.eye(degree + 1)
    if deriv:
        c = leg.legder(c, deriv)
    return leg.legval(np.atleast_1d(x), c).T


half = W/2
k_hat = k0*half**2/h
q_hat = (1 - nu)*k_hat
m_hat = (1 - nu**2)*k_hat
beta = (3*(1 - nu**2))**0.25*np.sqrt(q/h)
lift = h/2*np.sqrt((1 + nu)/(3*(1 - nu)))
gain = D*((1 - nu**2)*k0)**2*W/beta
s, ws = leg.leggauss(50)
g0, g2 = tab(s, 32, 0), tab(s, 32, 2)
lhs = g2.T @ (ws[:, None]*g2) \
    + 12*(1 - nu**2)*q_hat**2*g0.T @ (ws[:, None]*g0)
rhs = m_hat*(ws @ g2)
sol = np.linalg.solve(lhs, rhs)
unit_energy = D*h**2/half**2
assert abs((tab(1.0, 32, 0) @ sol)[0]*h/lift - 1) < 2e-3
assert abs(rhs @ sol*unit_energy/gain - 1) < 2e-3

# ---- Full two-dimensional plate with free edges ----
NQ = 28
s, ws = leg.leggauss(NQ)
s, ws = (s + 1)/2, ws/2
sw = np.sqrt(np.kron(ws, ws))[:, None]
one = np.ones((NQ*NQ, 1))
stretch = np.sqrt(12.0)


def weigh(ex, ey, shear):
    """Scale strains so that the energy is half the squared length."""
    return np.vstack([sw*(ex + nu*ey), sw*np.sqrt(1 - nu**2)*ey,
                      sw*np.sqrt((1 - nu)/2)*shear])


class Sector:
    """Shapes of one mirror-symmetry class (0 even, 1 odd in x and y)."""

    def __init__(self, deg_w, deg_u, px, py):
        self.deg = deg_w
        ix, iy = np.divmod(np.arange((deg_w + 1)**2), deg_w + 1)
        self.keep = (ix % 2 == px) & (iy % 2 == py) & (ix + iy > 1)
        bend = weigh(-self.raw(s, s, 2, 0), -self.raw(s, s, 0, 2),
                     -2*self.raw(s, s, 1, 1))
        # Coordinates in which flat-plate bending stiffness is the identity
        self.bend, upper = np.linalg.qr(bend)
        self.T = np.linalg.inv(upper)
        self.X = self.raw(s, s, 1, 0) @ self.T
        self.Y = self.raw(s, s, 0, 1) @ self.T
        jx, jy = np.divmod(np.arange((deg_u + 1)**2), deg_u + 1)
        use_u = (jx % 2 != px) & (jy % 2 == py) & (jx + jy > 0)
        use_v = (jx % 2 == px) & (jy % 2 != py) & (jx + 2*jy > 1)
        dx = np.kron(tab(s, deg_u, 1), tab(s, deg_u, 0))
        dy = np.kron(tab(s, deg_u, 0), tab(s, deg_u, 1))
        in_u = weigh(dx[:, use_u], 0*dx[:, use_u], dy[:, use_u])
        in_v = weigh(0*dx[:, use_v], dy[:, use_v], dx[:, use_v])
        self.Q, _ = np.linalg.qr(np.hstack([in_u, in_v]))

    def raw(self, x, y, dx, dy):
        return np.kron(tab(x, self.deg, dx), tab(y, self.deg, dy))[:, self.keep]

    def value(self, c, x, y, dx=0, dy=0):
        return (self.raw(x, y, dx, dy) @ self.T @ c)[0]

    def hessian(self, wx, wy, res):
        """Second variation and strain slopes about a given state."""
        X, Y = self.X, self.Y
        J = stretch*weigh(wx*X, wy*Y, wx*Y + wy*X)
        QJ = self.Q.T @ J
        r1, r2, r3 = res.reshape(3, -1, 1)
        nx = stretch*sw*r1
        ny = stretch*sw*(nu*r1 + np.sqrt(1 - nu**2)*r2)
        nxy = stretch*sw*np.sqrt((1 - nu)/2)*r3
        cross = X.T @ (nxy*Y)
        H = np.eye(X.shape[1]) + J.T @ J - QJ.T @ QJ \
            + X.T @ (nx*X) + Y.T @ (ny*Y) + cross + cross.T
        return H, J


def relax(sec, k_nat, cx, cy):
    """Minimise from a disturbed start with curvatures near cx, cy."""
    target = weigh(k_nat*one, -k_nat*one, 0*one)[:, 0]
    c = sec.bend.T @ weigh(cx*one, cy*one, 0*one)[:, 0]
    kick = rng.normal(size=c.size)
    c = c + 0.1*np.linalg.norm(c)*kick/np.linalg.norm(kick)

    def parts(c):
        wx, wy = (sec.X @ c)[:, None], (sec.Y @ c)[:, None]
        eta = stretch*weigh(wx**2/2, wy**2/2, wx*wy)[:, 0]
        res = eta - sec.Q @ (sec.Q.T @ eta)
        rb = sec.bend @ c - target
        return (rb @ rb + res @ res)/2, wx, wy, res, rb

    for _ in range(150):
        en, wx, wy, res, rb = parts(c)
        H, J = sec.hessian(wx, wy, res)
        grad = sec.bend.T @ rb + J.T @ res
        lam, V = np.linalg.eigh(H)
        step = -V @ ((V.T @ grad)/np.maximum(abs(lam), 1e-10*lam[-1]))
        slope = -grad @ step
        if slope < 1e-8:
            return c, 4*en, (wx, wy, res)
        size = 1.0
        while size > 1e-9 and parts(c + size*step)[0] > en - 1e-4*size*slope:
            size /= 2
        c = c + size*step
    raise AssertionError("plate solver did not converge")


sectors = [Sector(20, 26, px, py) for px in (0, 1) for py in (0, 1)]
even = sectors[0]


def softest(state):
    """Lowest stiffness over all classes, relative to flat-plate bending."""
    return min(np.linalg.eigvalsh(sec.hessian(*state)[0])[0]
               for sec in sectors)


def study(sec, k_nat, sign):
    """Relative results for the cylinder along x (+1) or along y (-1)."""
    qn = (1 - nu)*k_nat
    cx, cy = (qn, 0) if sign > 0 else (0, -qn)
    c, en, state = relax(sec, k_nat, cx, cy)
    kx = -sec.value(c, 0, 0, 2, 0)/qn
    ky = -sec.value(c, 0, 0, 0, 2)/qn
    if sign > 0:
        edge = -sec.value(c, 0, 1, 0, 2)/qn
        rise = sec.value(c, 0, 1) - sec.value(c, 0, 0)
    else:
        edge = sec.value(c, 1, 0, 2, 0)/qn
        rise = sec.value(c, 0, 0) - sec.value(c, 1, 0)
    away = np.linalg.norm(sec.bend @ c
                          - weigh(cx*one, cy*one, 0*one)[:, 0])/qn
    strip = 2*((1 - nu**2)*k_nat)**2 \
        / ((3*(1 - nu**2))**0.25*np.sqrt(qn))
    energy_drop = 2*(1 - nu**2)*k_nat**2 - en
    return dict(kx=kx, ky=ky, edge=edge, rise=rise, away=away,
                drop=energy_drop, ratio=energy_drop/strip, state=state)


A_state, B_state = study(even, k_hat, 1), study(even, k_hat, -1)
wide = study(even, 4*k_hat, 1)
coarse = study(Sector(16, 22, 0, 0), k_hat, 1)
for st in (A_state, B_state, wide):
    st["soft"] = softest(st["state"])
    assert st["soft"] > 1e-4

# Resolution
assert abs(coarse["kx"] - A_state["kx"]) < 0.01
assert abs(coarse["ky"] - A_state["ky"]) < 0.01
# Two states, orthogonal and opposite. Free corners disturb a plate of finite
# width, hence the looser limits for the example than for the wider plate.
assert abs(A_state["kx"] - 1) < 0.1 and abs(A_state["ky"]) < 0.2
assert abs(B_state["ky"] + 1) < 0.1 and abs(B_state["kx"]) < 0.2
assert abs(wide["kx"] - 1) < 0.1 and abs(wide["ky"]) < 0.05
assert abs(A_state["drop"]/B_state["drop"] - 1) < 1e-4
# Curved edge takes the curvature that cancels its moment
assert abs(A_state["edge"]/(-(1 + nu)) - 1) < 0.1
# Strip shape is an admissible trial, so the true drop must exceed its gain
assert A_state["ratio"] > 1 and wide["ratio"] > 1
# Approach to the cylinder and to the strip energy as the plate widens
assert wide["ratio"] < A_state["ratio"]
assert wide["away"] < 0.85*A_state["away"]

c, _, small_state = relax(even, 0.1*k_hat, 0.1*q_hat, 0)
to_curv = h/half**2
sx = -even.value(c, 0, 0, 2, 0)*to_curv
sy = -even.value(c, 0, 0, 0, 2)*to_curv
assert sx > 0 > sy and abs(sx + sy) < 1e-3*(sx - sy)
assert softest(small_state) > 0

# ---- Neglected effects for the example ----
weight_ratio = density*gravity*h*W**2/8/(D*q)
expansion_difference, warming = 2e-5, 20.0     # rough, per K and K
thermal = expansion_difference*warming/e

flat_cost = D*q**2/2*W**2
print(f"Total thickness h = {h*1e6:.0f} um; side W = {W*1e3:.0f} mm")
print(f"Young modulus E = {E/1e9:.1f} GPa; Poisson ratio = {nu:.2f}")
print(f"Misfit strain e = {e*100:.2f} %")
print(f"Bending stiffness D = {D*1e3:.4f} mN m")
print(f"Natural saddle curvature k0 = {k0:.2f} 1/m")
print(f"Cylinder curvature q = {q:.2f} 1/m; radius = {1e3/q:.1f} mm")
print(f"Width parameter k0 W^2/h = {k0*W**2/h:.0f} (no unit)")
print(f"Disk of diameter W: threshold k0 = {k_threshold:.2f} 1/m")
print(f"Same, threshold misfit = {k_threshold*2*h/3*100:.4f} %")
print(f"Disk model, k0/threshold = {k0/k_threshold:.2f} (no unit)")
print(f"Disk model state: kx = {disk_state[0]:.2f} 1/m, "
      f"ky = {disk_state[1]:.2f} 1/m")
for name, st in (("A", A_state), ("B", B_state)):
    print(f"Square plate state {name}, centre: kx = {st['kx']*q:.2f} 1/m, "
          f"ky = {st['ky']*q:.2f} 1/m")
    print(f"  softest stiffness / flat-plate bending = {st['soft']:.4f}")
    print(f"  outward rise, centre to mid curved edge = "
          f"{st['rise']*h*1e6:.1f} um")
    print(f"  energy below perfect cylinder = "
          f"{st['drop']*unit_energy*1e6:.2f} uJ")
print(f"State A, mid curved edge: ky = {A_state['edge']*q:.2f} 1/m; "
      f"formula {-(1 - nu**2)*k0:.2f} 1/m")
print(f"Fewer polynomials, centre: kx = {coarse['kx']*q:.2f} 1/m, "
      f"ky = {coarse['ky']*q:.2f} 1/m")
print(f"Arch height of the cylinder q W^2/8 = {q*W**2/8*1e6:.0f} um")
print(f"Strip formula: decay length 1/beta = {1e3/beta:.2f} mm")
print(f"Strip formula: beta W = {beta*W:.1f} (no unit)")
print(f"Strip formula: edge lift = {lift*1e6:.1f} um")
print(f"Strip formula: energy gain = {gain*1e6:.2f} uJ")
for label, st in (("Example", A_state), ("4x width parameter", wide)):
    print(f"{label}: centre kx/q = {st['kx']:.4f}, ky/q = {st['ky']:.4f}")
    print(f"  rms departure from cylinder / q = {st['away']:.3f}")
    print(f"  energy drop / strip formula = {st['ratio']:.3f}")
print(f"Flat state above perfect cylinder = {flat_cost*1e6:.2f} uJ")
print(f"Flat state above state A = "
      f"{(flat_cost + A_state['drop']*unit_energy)*1e6:.2f} uJ")
print(f"Tenfold smaller misfit, centre: kx = {sx:.3f} 1/m, ky = {sy:.3f} 1/m")
print(f"Neglected: weight moment / D q, resting on two opposite edges = {weight_ratio*100:.1f} %")
print(f"Neglected: largest slope q W/2 = {q*W/2:.3f} rad")
print(f"Neglected: stiffness ratio {stiff_ratio:.1f} along draw gives "
      f"{drawn[0][1]:.2f} and {drawn[1][1]:.2f} 1/m")
print(f"Neglected: upper shrinkage 10 % less gives "
      f"{unequal[0][1]:.2f} and {unequal[1][1]:.2f} 1/m")
print(f"Neglected: {warming:.0f} K warming, expansion difference "
      f"{expansion_difference*1e6:.0f} ppm/K: misfit +{thermal*100:.0f} %")
print("PASS")
```

It prints:

```
Total thickness h = 100 um; side W = 30 mm
Young modulus E = 4.0 GPa; Poisson ratio = 0.38
Misfit strain e = 0.20 %
Bending stiffness D = 0.3896 mN m
Natural saddle curvature k0 = 30.00 1/m
Cylinder curvature q = 18.60 1/m; radius = 53.8 mm
Width parameter k0 W^2/h = 270 (no unit)
Disk of diameter W: threshold k0 = 7.28 1/m
Same, threshold misfit = 0.0486 %
Disk model, k0/threshold = 4.12 (no unit)
Disk model state: kx = 18.32 1/m, ky = -0.28 1/m
Square plate state A, centre: kx = 19.82 1/m, ky = 0.24 1/m
  softest stiffness / flat-plate bending = 0.7597
  outward rise, centre to mid curved edge = 19.4 um
  energy below perfect cylinder = 17.10 uJ
Square plate state B, centre: kx = -0.24 1/m, ky = -19.82 1/m
  softest stiffness / flat-plate bending = 0.7597
  outward rise, centre to mid curved edge = 19.4 um
  energy below perfect cylinder = 17.10 uJ
State A, mid curved edge: ky = -25.30 1/m; formula -25.67 1/m
Fewer polynomials, centre: kx = 19.82 1/m, ky = 0.24 1/m
Arch height of the cylinder q W^2/8 = 2092 um
Strip formula: decay length 1/beta = 1.83 mm
Strip formula: beta W = 16.4 (no unit)
Strip formula: edge lift = 43.1 um
Strip formula: energy gain = 14.11 uJ
Example: centre kx/q = 1.0654, ky/q = 0.0131
  rms departure from cylinder / q = 0.450
  energy drop / strip formula = 1.212
4x width parameter: centre kx/q = 0.9875, ky/q = 0.0003
  rms departure from cylinder / q = 0.308
  energy drop / strip formula = 1.124
Flat state above perfect cylinder = 60.65 uJ
Flat state above state A = 77.75 uJ
Tenfold smaller misfit, centre: kx = 1.080 1/m, ky = -1.080 1/m
Neglected: weight moment / D q, resting on two opposite edges = 2.1 %
Neglected: largest slope q W/2 = 0.279 rad
Neglected: stiffness ratio 1.5 along draw gives 20.64 and -20.64 1/m
Neglected: upper shrinkage 10 % less gives 19.74 and -15.60 1/m
Neglected: 20 K warming, expansion difference 20 ppm/K: misfit +20 %
PASS
```
